# Censored Gaussian Likelihood for Decomposition Temperatures and the Bias of Discarding Survivors: a program that tests the result

```python
"""Right-censored normal likelihood for decomposition temperatures.

Result under test: with T ~ Normal(mu, sigma) and instrument limit L,
  likelihood = product of densities (decomposed) * Q(alpha)^k (k survivors),
  alpha = (L - mu)/sigma, Q = 1 - Phi, and averaging only the decomposed
  compounds gives mu - sigma*lambda, lambda = phi(alpha)/Phi(alpha) > 0.
All temperatures are in kelvin. "Discard" means: drop the survivors and
average the rest; "substitute" means: enter each survivor at L.
"""
import numpy as np
from scipy import stats
from scipy.constants import R
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize, brentq
from scipy.special import erfcx, log_ndtr

norm = stats.norm
OPTIONS = dict(xatol=1e-7, fatol=1e-12, maxiter=4000, maxfev=4000)


def maximize(loglik, mean0, sd0):
    """Maximize loglik(mu, sigma) without derivatives."""
    res = minimize(lambda p: -loglik(p[0], np.exp(p[1])),
                   [mean0, np.log(sd0)], method="Nelder-Mead",
                   options=OPTIONS)
    assert res.success
    return res.x[0], np.exp(res.x[1])


def below(dist, limit):
    """Probability, mean and variance below the limit, by quadrature."""
    low = dist.mean() - 14 * dist.std()

    def integral(power):
        return quad(lambda t: (t - limit)**power * dist.pdf(t),
                    low, limit, limit=200, epsabs=1e-10)[0]
    p = integral(0)
    m1 = integral(1) / p
    return p, limit + m1, integral(2) / p - m1**2


def population_fit(p, mean, var, limit):
    """Censored normal fit in the limit of infinitely many compounds."""
    def expected(mu, sd):
        seen = -np.log(sd) - (var + (mean - mu)**2) / (2 * sd**2)
        return p * seen + (1 - p) * log_ndtr((mu - limit) / sd)
    return maximize(expected, mean, np.sqrt(var))


def hazard(a):
    """phi(a)/Q(a), stable for large a."""
    return np.sqrt(2 / np.pi) / erfcx(a / np.sqrt(2))


def discard_bias(mu, sd, limit):
    a = (limit - mu) / sd
    return -sd * norm.pdf(a) / norm.cdf(a)


# ---------- population bias: quadrature against closed forms ----------
mu, sigma, L = 560.0, 60.0, 600.0
alpha = (L - mu) / sigma
lam = norm.pdf(alpha) / norm.cdf(alpha)
p_dec, mean_dec, var_dec = below(norm(mu, sigma), L)
factor = 1 - alpha * lam - lam**2
assert abs(mean_dec - mu - discard_bias(mu, sigma, L)) < 1e-5
assert abs(var_dec - sigma**2 * factor) < 1e-3
assert 0 < factor < 1
sub_bias = p_dec * mean_dec + (1 - p_dec) * L - mu
sub_formula = -sigma * (norm.pdf(alpha) - alpha * norm.sf(alpha))
assert abs(sub_bias - sub_formula) < 1e-5
assert mean_dec - mu < sub_bias < 0
slope = (below(norm(mu + 0.5, sigma), L)[1]
         - below(norm(mu - 0.5, sigma), L)[1])
assert abs(slope - factor) < 1e-4

print(f"Model mean {mu:.0f} K, std dev {sigma:.0f} K, limit {L:.0f} K")
print(f"alpha = {alpha:.4f}, lambda = {lam:.4f}")
print(f"Fraction decomposed {p_dec:.4f}, surviving {1 - p_dec:.4f}")
print(f"Discard: mean {mean_dec:.2f} K, bias {mean_dec - mu:.2f} K")
print(f"Discard: std dev {np.sqrt(var_dec):.2f} K")
print(f"Variance and slope factor {factor:.4f}")
print(f"Substitute: bias {sub_bias:.2f} K")

limits = [500.0, 560.0, 600.0, 650.0, 700.0]
biases = []
for lim in limits:
    p, m, v = below(norm(mu, sigma), lim)
    assert abs(m - mu - discard_bias(mu, sigma, lim)) < 1e-5
    biases.append(m - mu)
    print(f"Limit {lim:.0f} K: surviving {1 - p:.4f}, "
          f"discard bias {m - mu:.2f} K")
assert np.all(np.diff(biases) > 0) and max(biases) < 0

family = [below(norm(x, sigma), L)[1] for x in (540.0, 580.0)]
gap = family[1] - family[0]
assert 0 < gap < 40
print(f"Families 540 K and 580 K after discard: {family[0]:.2f} K, "
      f"{family[1]:.2f} K, gap {gap:.2f} K")

# ---------- both correct likelihoods recover the population ----------
mu_c, sd_c = population_fit(p_dec, mean_dec, var_dec, L)
assert abs(mu_c - mu) < 0.01 and abs(sd_c - sigma) < 0.01


def truncated(m, s):
    return (-np.log(s) - (var_dec + (mean_dec - m)**2) / (2 * s**2)
            - log_ndtr((L - m) / s))


mu_t, sd_t = maximize(truncated, mean_dec, np.sqrt(var_dec))
assert abs(mu_t - mu) < 0.05 and abs(sd_t - sigma) < 0.05
print(f"Population fit, censored: {mu_c:.2f} K, {sd_c:.2f} K")
print(f"Population fit, truncated: {mu_t:.2f} K, {sd_t:.2f} K")

# ---------- a chosen set of twelve compounds ----------
t = np.array([455, 482, 498, 515, 527, 540, 556, 571, 588], float)
k = 3
m = len(t)
n = m + k
tbar, s2 = t.mean(), t.var()


def loglik(a, s):
    return norm.logpdf(t, a, s).sum() + k * norm.logsf(L, a, s)


mu_hat, sd_hat = maximize(loglik, tbar, np.sqrt(s2))
a_hat = (L - mu_hat) / sd_hat
h_hat = hazard(a_hat)
assert abs(mu_hat - tbar - k / m * sd_hat * h_hat) < 1e-3
assert abs(sd_hat**2 / (s2 + (mu_hat - tbar) * (L - tbar)) - 1) < 1e-4
sub_mean = (m * tbar + k * L) / n
assert mu_hat > sub_mean > tbar and sd_hat**2 > s2
for start in [(450.0, 20.0), (700.0, 150.0)]:
    other = maximize(loglik, *start)
    assert np.allclose(other, (mu_hat, sd_hat), atol=1e-3)

# strict concavity in (1/sigma, mu/sigma), tested at random midpoints
rng = np.random.default_rng(7)


def loglik_concave(q):
    return loglik(q[1] / q[0], 1 / q[0])


for _ in range(300):
    q1, q2 = [np.array([1, c]) / s for c, s in
              zip(rng.uniform(450, 700, 2), rng.uniform(25, 200, 2))]
    middle = loglik_concave((q1 + q2) / 2)
    assert middle > (loglik_concave(q1) + loglik_concave(q2)) / 2

# finite reading width: probabilities of intervals, no densities
width = 1.0


def interval_loglik(a, s):
    seen = norm.cdf(t + width / 2, a, s) - norm.cdf(t - width / 2, a, s)
    tail = quad(lambda x: norm.pdf(x), (L - a) / s, (L - a) / s + 12,
                epsabs=1e-13, epsrel=1e-11)[0]
    return np.log(seen).sum() + k * np.log(tail)


mu_w, sd_w = maximize(interval_loglik, tbar, np.sqrt(s2))
assert abs(mu_w - mu_hat) < 0.02 and abs(sd_w - sd_hat) < 0.02

# standard error from the curvature of the log-likelihood
d = 0.5
f = loglik
h11 = (f(mu_hat + d, sd_hat) - 2 * f(mu_hat, sd_hat)
       + f(mu_hat - d, sd_hat)) / d**2
h22 = (f(mu_hat, sd_hat + d) - 2 * f(mu_hat, sd_hat)
       + f(mu_hat, sd_hat - d)) / d**2
h12 = (f(mu_hat + d, sd_hat + d) - f(mu_hat + d, sd_hat - d)
       - f(mu_hat - d, sd_hat + d) + f(mu_hat - d, sd_hat - d)) / (4 * d**2)
cov = np.linalg.inv(-np.array([[h11, h12], [h12, h22]]))
assert np.all(np.linalg.eigvalsh(cov) > 0)

print("Decomposed at (K): " + " ".join(f"{x:.0f}" for x in t))
print(f"Decomposed {m}, survivors {k}, total {n}")
print(f"Data, discard: mean {tbar:.2f} K, std dev {np.sqrt(s2):.2f} K")
print(f"Data, substitute: mean {sub_mean:.2f} K")
print(f"Data, censored fit: mean {mu_hat:.2f} K, std dev {sd_hat:.2f} K")
print(f"Fit: alpha {a_hat:.4f}, h {h_hat:.4f}")
print(f"Fit: survivor conditional mean {mu_hat + sd_hat * h_hat:.2f} K")
print(f"Fit minus discard mean {mu_hat - tbar:.2f} K")
print(f"Curvature standard error of fitted mean {np.sqrt(cov[0, 0]):.2f} K")


# ---------- iterative completion and repeated finite screens ----------
def complete(n_all, n_cens, s1, s2_raw, steps=1000):
    """Replace survivors by conditional moments; origin placed at L."""
    a = s1 / n_all
    s = np.full_like(a, 50.0)
    for _ in range(steps):
        old = a
        h = hazard(-a / s)
        first = a + s * h
        second = a**2 + s**2 + a * s * h
        a_new = (s1 + n_cens * first) / n_all
        s = np.sqrt((s2_raw + n_cens * second) / n_all - a_new**2)
        a = a_new
    return a + L, s, np.max(np.abs(a - old))


x = t - L
mu_em, sd_em, change = complete(n, np.array([float(k)]),
                                np.array([x.sum()]),
                                np.array([(x**2).sum()]))
assert abs(mu_em[0] - mu_hat) < 1e-3 and abs(sd_em[0] - sd_hat) < 1e-3

screens = 20000
draws = rng.normal(mu, sigma, (screens, n)) - L
seen = draws < 0
count = seen.sum(axis=1)
keep = count >= 1
draws, seen, count = draws[keep], seen[keep], count[keep]
s1 = np.where(seen, draws, 0).sum(axis=1)
s2_raw = np.where(seen, draws**2, 0).sum(axis=1)
naive = L + s1 / count
fitted, fitted_sd, change = complete(n, n - count, s1, s2_raw)
assert change < 1e-3
# sampling error of these averages is near 0.1 K
assert abs(naive.mean() - mean_dec) < 0.6
assert abs(fitted.mean() - mu) < 3.0
has_survivor = count < n
assert np.all(fitted[has_survivor] > naive[has_survivor])
print(f"Simulated screens of {n} compounds: {len(count)}")
print(f"Screens, discard: average {naive.mean():.1f} K, "
      f"scatter {naive.std():.1f} K")
print(f"Screens, censored fit: average {fitted.mean():.1f} K, "
      f"scatter {fitted.std():.1f} K")
print(f"Sampling error of fit average "
      f"{fitted.std() / np.sqrt(len(count)):.2f} K")

# ---------- sizes of neglected effects ----------
scale = sigma * np.sqrt(6) / np.pi
shapes = {"right-skewed Gumbel":
          stats.gumbel_r(mu - np.euler_gamma * scale, scale),
          "left-skewed Gumbel":
          stats.gumbel_l(mu + np.euler_gamma * scale, scale)}
for name, dist in shapes.items():
    assert abs(dist.mean() - mu) < 1e-6 and abs(dist.std() - sigma) < 1e-6
    p, mean, var = below(dist, L)
    above = quad(lambda y: y * dist.pdf(y), L, mu + 25 * sigma,
                 limit=200)[0] / (1 - p)
    assert abs((mu - mean) - (1 - p) * (above - mean)) < 1e-2
    assert mean < mu
    shape_mu, _ = population_fit(p, mean, var, L)
    print(f"{name}: discard bias {mean - mu:.2f} K, "
          f"normal censored fit bias {shape_mu - mu:.2f} K")

wrong_limit = 5.0
mu_l, _ = population_fit(p_dec, mean_dec, var_dec, L + wrong_limit)
print(f"Limit set {wrong_limit:.0f} K too high: fit shift {mu_l - mu:.2f} K")
lost = 0.10
mu_v, _ = population_fit((1 - lost) * p_dec, mean_dec, var_dec, L)
print(f"Evaporated, {100 * lost:.0f} % of decomposable compounds taken "
      f"as survivors: fit shift {mu_v - mu:.2f} K")
print(f"Reading width {width:.0f} K: fit shift {mu_w - mu_hat:.5f} K")
print(f"Normal-law probability below 300 K: {norm.cdf(300, mu, sigma):.1e}")

# heating rate: peak condition against the integrated first-order rate law
energy, fast, slow = 150e3, 10 / 60, 5 / 60
prefactor = energy * fast / (R * mu**2) * np.exp(energy / (R * mu))


def peak_condition(T, rate):
    return (np.log(energy * rate / (R * T**2))
            - np.log(prefactor) + energy / (R * T))


peak_slow = brentq(peak_condition, 450, 600, args=(slow,))
grid = np.arange(400, 650, 0.01)
for rate, peak in [(fast, mu), (slow, peak_slow)]:
    speed = prefactor * np.exp(-energy / (R * grid))
    left = np.exp(-cumulative_trapezoid(speed, grid, initial=0) / rate)
    assert abs(grid[np.argmax(speed * left)] - peak) < 0.03
print(f"Activation energy {energy / 1e3:.0f} kJ/mol, heating rate "
      f"{fast * 60:.0f} to {slow * 60:.0f} K/min: "
      f"peak shift {peak_slow - mu:.2f} K")

print("OK")
```

It prints:

```
Model mean 560 K, std dev 60 K, limit 600 K
alpha = 0.6667, lambda = 0.4274
Fraction decomposed 0.7475, surviving 0.2525
Discard: mean 534.36 K, bias -25.64 K
Discard: std dev 43.78 K
Variance and slope factor 0.5325
Substitute: bias -9.07 K
Limit 500 K: surviving 0.8413, discard bias -91.51 K
Limit 560 K: surviving 0.5000, discard bias -47.87 K
Limit 600 K: surviving 0.2525, discard bias -25.64 K
Limit 650 K: surviving 0.0668, discard bias -8.33 K
Limit 700 K: surviving 0.0098, discard bias -1.59 K
Families 540 K and 580 K after discard: 522.74 K, 544.09 K, gap 21.35 K
Population fit, censored: 560.00 K, 60.00 K
Population fit, truncated: 560.00 K, 60.00 K
Decomposed at (K): 455 482 498 515 527 540 556 571 588
Decomposed 9, survivors 3, total 12
Data, discard: mean 525.78 K, std dev 40.62 K
Data, substitute: mean 544.33 K
Data, censored fit: mean 553.01 K, std dev 60.59 K
Fit: alpha 0.7755, h 1.3484
Fit: survivor conditional mean 634.71 K
Fit minus discard mean 27.23 K
Curvature standard error of fitted mean 18.26 K
Simulated screens of 12 compounds: 20000
Screens, discard: average 534.4 K, scatter 15.0 K
Screens, censored fit: average 561.1 K, scatter 18.9 K
Sampling error of fit average 0.13 K
right-skewed Gumbel: discard bias -24.17 K, normal censored fit bias -4.83 K
left-skewed Gumbel: discard bias -22.95 K, normal censored fit bias 5.46 K
Limit set 5 K too high: fit shift 1.40 K
Evaporated, 10 % of decomposable compounds taken as survivors: fit shift 9.69 K
Reading width 1 K: fit shift 0.00046 K
Normal-law probability below 300 K: 7.3e-06
Activation energy 150 kJ/mol, heating rate 10 to 5 K/min: peak shift -11.13 K
OK
```
